Dear colleague,

Place the common face of a silicon cell and a filled-polymer cell at $x=0$. The silicon cell has width $d_1$ and conductivity $k_1$ and lies on the left; the polymer cell has width $d_2$ and conductivity $k_2$ and lies on the right. Their centres are at $x=-d_1/2$ and $x=d_2/2$, and the computed cell temperatures $T_1$ and $T_2$ are the temperatures at these two points. The heat flux $q$ counts as positive from silicon to polymer, $A$ is the face area, and $R\ge 0$ is the interface resistance times area, in K\,m$^2$/W. The face conductance $G$ is defined by
\begin{equation}
Aq = G\,(T_1-T_2).
\label{eq:def}
\end{equation}
For steady, source-free, one-dimensional flow between the centres, with constant $k_1$, $k_2$ and $R$, the result is
\begin{equation}
G=\frac{A}{r},\qquad r=\frac{d_1}{2k_1}+R+\frac{d_2}{2k_2}.
\label{eq:result}
\end{equation}
I derive it twice, first by integrating the flux law and then by minimising a quadratic functional.

\subsection*{First route: integrate the flux law}

Take a slab between any two planes within the silicon half-cell. Its stored energy is constant and it contains no source, so the heat entering one plane equals the heat leaving the other. Both planes have area $A$, hence $q$ is independent of $x$ there. The same balance holds in the polymer half-cell. A slab of vanishing thickness around the interface also stores and generates nothing, so the two half-cells carry the same $q$.

Fourier's law in the silicon reads $q=-k_1\,dT/dx$. Integration from the centre to the silicon side of the face gives
\begin{equation}
T_1-T(0^-)=\int_{-d_1/2}^{0}\frac{q}{k_1}\,dx=\frac{q\,d_1}{2k_1}.
\label{eq:left}
\end{equation}
The interface resistance is defined through the temperature jump,
\begin{equation}
T(0^-)-T(0^+)=qR.
\label{eq:jump}
\end{equation}
Integration through the polymer half-cell gives
\begin{equation}
T(0^+)-T_2=\int_{0}^{d_2/2}\frac{q}{k_2}\,dx=\frac{q\,d_2}{2k_2}.
\label{eq:right}
\end{equation}
In the sum of the three equations both face temperatures cancel:
\begin{equation}
T_1-T_2=q\left(\frac{d_1}{2k_1}+R+\frac{d_2}{2k_2}\right)=qr.
\label{eq:sum}
\end{equation}
Solving for $q$ and inserting it in \eqref{eq:def} gives \eqref{eq:result}. No derivative was replaced by a difference, so under the stated premises the conductance carries no discretisation error.

\subsection*{Second route: minimise a quadratic functional}

Let $k(x)$ equal $k_1$ on the left and $k_2$ on the right, and take $R>0$ first. Consider all piecewise smooth temperature fields that have the values $T_1$ and $T_2$ at the centres and may jump at the face. Write $s=T(0^-)-T(0^+)$ for the jump, and let integrals run over the two half-cells, with the jump counted separately. To each field assign
\begin{equation}
J[T]=\frac12\int k\left(\frac{dT}{dx}\right)^2dx+\frac{s^2}{2R}.
\label{eq:J}
\end{equation}

The steady field minimises $J$. To show this, add to the steady field $T$ a variation $w$ that vanishes at both centres and has the jump $\sigma=w(0^-)-w(0^+)$. Expanding the squares gives
\begin{equation}
J[T+w]=J[T]+\int k\,\frac{dT}{dx}\frac{dw}{dx}\,dx+\frac{s\sigma}{R}+J[w].
\label{eq:expand}
\end{equation}
For the steady field $k\,dT/dx=-q$ with one constant $q$, and $s=qR$. The integral of $dw/dx$ over the two half-cells is $w(0^-)-w(0^+)=\sigma$. The two cross terms are therefore $-q\sigma$ and $+q\sigma$, and they cancel. What remains is
\begin{equation}
J[T+w]=J[T]+J[w]\ge J[T].
\label{eq:min}
\end{equation}

The minimum value follows without solving for the temperature. For any admissible field, the total drop $\Delta T=T_1-T_2$ can be written as
\begin{equation}
\Delta T=\int\frac{1}{\sqrt{k}}\left(-\sqrt{k}\,\frac{dT}{dx}\right)dx+\sqrt{R}\,\frac{s}{\sqrt{R}}.
\label{eq:split}
\end{equation}
The Cauchy--Schwarz inequality, applied to the integral and the jump term together, yields
\begin{equation}
(\Delta T)^2\le\left(\int\frac{dx}{k}+R\right)\left(\int k\left(\frac{dT}{dx}\right)^2dx+\frac{s^2}{R}\right)=2r\,J[T].
\label{eq:cs}
\end{equation}
Equality holds when the two sets of factors are proportional, that is, when $-k\,dT/dx=c$ and $s=cR$ with one constant $c$. The choice $c=\Delta T/r$ gives such a field the prescribed end temperatures, so the bound is reached:
\begin{equation}
J_{\min}=\frac{(\Delta T)^2}{2r}.
\label{eq:jmin}
\end{equation}

It remains to connect this value with the heat flow. For the steady field, replace one factor $k\,dT/dx$ by $-q$ and one factor $s/R$ by $q$:
\begin{equation}
J_{\min}=\frac{q}{2}\left(-\int\frac{dT}{dx}\,dx+s\right)=\frac{q\,\Delta T}{2}.
\label{eq:power}
\end{equation}
Comparison with \eqref{eq:jmin} gives $q=\Delta T/r$ for $\Delta T\ne0$, which is \eqref{eq:result} again. For $R=0$, admit continuous fields alone and drop the jump terms from \eqref{eq:J} to \eqref{eq:power}; the same steps give $r$ with $R=0$.

This route also yields a bound. By \eqref{eq:cs}, any admissible trial field satisfies $G\,(\Delta T)^2/2\le A\,J$. A straight line between the centres, without a jump, has the slope $-2\Delta T/(d_1+d_2)$, so
\begin{equation}
G\le G_{\rm line}=A\,\frac{2(k_1d_1+k_2d_2)}{(d_1+d_2)^2}.
\label{eq:line}
\end{equation}
For equal widths $d$ the right-hand side is $A(k_1+k_2)/(2d)$. For equal widths, a face conductance built from the arithmetic mean of the conductivities is thus an upper bound to the correct one.

\subsection*{Equal and unequal cells}

For $d_1=d_2=d$ and $R=0$, equation \eqref{eq:result} becomes
\begin{equation}
G=\frac{A}{d}\,k_{\rm h},\qquad k_{\rm h}=\frac{2k_1k_2}{k_1+k_2}.
\label{eq:harm}
\end{equation}
The harmonic mean $k_{\rm h}$ is the effective conductivity over the centre spacing $d$; the conductance itself is this mean times $A/d$.

Suppose that $R=0$ but the widths differ, and that $k_{\rm h}$ is nevertheless combined with the centre spacing $(d_1+d_2)/2$. The resulting conductance $G_{\rm h}=2k_{\rm h}A/(d_1+d_2)$ stands to the correct value $G_0$ for $R=0$ in the ratio
\begin{equation}
\frac{G_{\rm h}}{G_0}=1-\frac{(k_1-k_2)(d_1-d_2)}{(k_1+k_2)(d_1+d_2)}.
\label{eq:ratio}
\end{equation}
The ratio is 1 if the widths or the conductivities agree. It is below 1 if the wider cell is also the better conductor.

\subsection*{Numbers for a die and its interface layer}

For silicon I use the compiled conductivity 130 W/(m\,K) (Ioffe Institute, temperature not stated). The polymer is a model material with an assumed conductivity of 4 W/(m\,K), and the interface has an assumed resistance of 5 K\,mm$^2$/W. The cell widths are 100 $\mu$m in silicon and 20 $\mu$m in the polymer, the face area is 0.01 mm$^2$, and the centres differ by 5 K. The model then gives these contributions:

\begin{center}
\begin{tabular}{lcc}
Part & Resistance times area (K\,mm$^2$/W) & Drop (K)\\
\hline
Silicon half-cell & 0.385 & 0.244\\
Interface & 5 & 3.17\\
Polymer half-cell & 2.50 & 1.59\\
Sum & 7.88 & 5
\end{tabular}
\end{center}

The flux is 63.4 W/cm$^2$ and the face conductance is 1.27 mW/K. The interface takes the largest of the three drops. Setting $R=0$ would multiply the conductance by 2.73. The straight-line bound \eqref{eq:line} is 14.3 times the correct conductance. With $R=0$, the ratio \eqref{eq:ratio} for these cells is 0.373: the plain harmonic mean over the centre spacing then gives too small a conductance, because the wide cell is the silicon one.

If you measure $q$ and the temperatures at the two centre positions, \eqref{eq:sum} can be turned round to give the interface term:
\begin{equation}
R=\frac{T_1-T_2}{q}-\frac{d_1}{2k_1}-\frac{d_2}{2k_2}.
\label{eq:invert}
\end{equation}

\subsection*{What each route assumes}

Both routes assume a steady state, flow along $x$ through a constant area, no source between the two centres, Fourier's law in each half-cell and the jump law \eqref{eq:jump} at the face. Both take the cell temperatures as values at the centres. Sources beyond the centres do not enter, since every integral stops there.

The first route rests on the uniform flux and adds temperature drops. It does not need a constant conductivity within a half-cell: for a positive $k(x)$, the terms $d_1/(2k_1)$ and $d_2/(2k_2)$ are replaced by the integrals of $1/k$ over the half-cells. If $R$ depends on the flux, the sum \eqref{eq:sum} still holds with the value of $R$ at that flux, and $G$ then depends on $q$.

The second route needs more. The functional \eqref{eq:J} must be quadratic, so $k$ and $R$ may not depend on temperature or flux. Positive $k$ and $R$ are needed for the inequality in \eqref{eq:min} and for the square roots in \eqref{eq:split}; the case $R=0$ is treated by imposing continuity. It uses the uniform flux to identify the minimiser and to obtain \eqref{eq:power}, while the resistance $r$ itself comes from the Cauchy--Schwarz inequality. In return it supplies the upper bound for every trial field.

The source-free premise can be tested by relaxing it. Let the silicon half-cell generate heat at a uniform rate $p$ per volume, and let $q_{\rm f}$ be the flux at the face. The flux in the silicon is then $q(x)=q_{\rm f}+px$ for $-d_1/2\le x\le0$, and its integral divided by $k_1$ replaces \eqref{eq:left}:
\begin{equation}
T_1-T(0^-)=\frac{q_{\rm f}d_1}{2k_1}-\frac{p\,d_1^2}{8k_1}.
\label{eq:source}
\end{equation}
Adding the unchanged interface and polymer drops gives
\begin{equation}
q_{\rm f}=\frac{1}{r}\left(T_1-T_2+\frac{p\,d_1^2}{8k_1}\right).
\label{eq:sourceflux}
\end{equation}
The face flux now contains a term independent of $T_1-T_2$. For a heated silicon cell this term must be added to the conductance law \eqref{eq:def}, with $G$ still given by \eqref{eq:result}.